FREQUENCY DOUBLING BY BLOCKING THE ZEROTH ORDER IN THE PUPIL

The line under comment:

"A grating of pitch p is lit by on-axis coherent light. A central pupil stop removes the zeroth order, and the two first orders, each of amplitude a₁, form the image I(x) = 4a₁² cos²(2πx/p). The period is p/2, the contrast is unity, and the image does not depend on focus."

The comments below state the premises behind each phrase and supply the steps between them.


[1] At "a grating of pitch p": coordinates and object

All lengths are given at image scale: a mask length is multiplied by the magnification of the lens before it enters a formula. The x axis runs across the lines, y runs along them, and z points along the optical axis in the direction of the light. Best focus is z = 0. The image space has refractive index 1, the vacuum wavelength is λ, and k = 2π/λ. Fields carry the time factor exp(−iωt), which is left out.

The grating is unbounded in x and y. It is treated as a thin mask: it multiplies the incident field by a transmission t(x). The chrome is taken as opaque, so t = 0 there, and t = 1 in the clear spaces of width w, with 0 < w < p. The origin x = 0 is the centre of a clear space. Hence t(−x) = t(x).


[2] At "each of amplitude a₁": why the two are equal

A periodic transmission has the Fourier series

t(x) = Σₘ aₘ exp(2πimx/p),

where m runs over all integers. Its coefficients are

aₘ = (1/p) ∫ exp(−2πimx/p) dx, taken from −w/2 to w/2.

The integral gives

a₀ = w/p, and aₘ = sin(πmw/p)/(πm) for m ≠ 0.

Changing m to −m changes the sign of both numerator and denominator, so a₋ₘ = aₘ. In particular a₋₁ = a₁. The amplitude a₁ = sin(πw/p)/π is real, and it is positive because 0 < w/p < 1.

The equality includes the phase, and this depends on the choice of origin. If the grating is moved by d, aₘ acquires the factor exp(−2πimd/p). The moduli of the two first orders stay equal, their phases become opposite, and the image moves by d with the grating.


[3] At "on-axis coherent light": what the lens receives and delivers

The illumination is one plane wave of unit amplitude at normal incidence. The field just behind the mask is therefore t(x), and each term of the Fourier series is one diffraction order.

The lens is taken to be linear and free of aberrations. It turns order m into a plane wave in image space that keeps the transverse variation exp(2πimx/p) and has amplitude aₘP(sₘ). Here P is the pupil transmission and sₘ is the sine of the angle between the wave and the axis. A plane wave of transverse wave number k sₘ varies as exp(ik sₘx). Comparison with exp(2πimx/p) gives

sₘ = mλ/p.

The electric field points along y, parallel to the lines, in every order. This premise allows the amplitudes to be added as numbers; comment [9] works out the other polarization.


[4] At "a central pupil stop": the conditions on its size and on the aperture

Let the stop cover |s| ≤ s_c, and let the outer edge of the pupil be at |s| = NA. Then P = 1 for s_c < |s| ≤ NA, and P = 0 elsewhere. Three things are required.

The zeroth order is blocked: s₀ = 0 lies under the stop for every s_c ≥ 0.
The first orders pass: s_c < λ/p ≤ NA.
The higher orders are blocked: NA < 2λ/p, because |sₘ| ≥ 2λ/p for |m| ≥ 2.

Together,

s_c < λ/p ≤ NA < 2λ/p.

For a given lens, the part of this condition that involves NA is a pitch window, λ/NA ≤ p < 2λ/NA.

If the clear and opaque widths are equal, w = p/2, then aₘ = sin(πm/2)/(πm) vanishes for every even m ≠ 0. The second orders are then absent from the start, and the upper bound on NA relaxes to 3λ/p.


[5] At "form the image": the field in any plane z

In image space each Cartesian component of the field obeys the Helmholtz equation, (∂²/∂x² + ∂²/∂z² + k²)E = 0, since nothing varies with y. A wave with the factor exp(2πimx/p) that travels towards positive z must then vary along the axis as exp(iβₘz), with

βₘ = √(k² − (2πm/p)²).

Write q = 2π/p, and write β for β₁. Since βₘ contains m squared, β₋₁ = β₁ = β. Adding the two transmitted orders gives

E(x, z) = a₁ exp(iqx + iβz) + a₁ exp(−iqx + iβz)
= a₁ exp(iβz) [exp(iqx) + exp(−iqx)]
= 2a₁ exp(iβz) cos(qx).

Intensity is defined here as I = |E|², so that a single plane wave of unit amplitude has intensity 1. The factor exp(iβz) has modulus 1 because β is real: λ/p ≤ NA < 1 makes q smaller than k. Therefore

I(x, z) = 4a₁² cos²(2πx/p).


[6] At "the period is p/2": where the doubling happens

The identity 2cos²u = 1 + cos 2u turns the result into

I(x) = 2a₁² [1 + cos(4πx/p)].

The cosine has smallest period 2π, so I has smallest period p/2. The spatial frequency of the intensity is 2/p, twice that of the grating.

The field itself is not doubled. It varies as cos(2πx/p), has period p, and obeys E(x + p/2, z) = −E(x, z). Taking the squared modulus removes this sign, and the half-period shift becomes a full period of the intensity.

The same conclusion follows from counting frequencies. The field contains +1/p and −1/p. The product of E with its complex conjugate contains the differences of field frequencies, which are 0, +2/p and −2/p. The frequency 1/p could arise as the difference between a first order and the zeroth order, and the zeroth order has been removed.

The maxima lie at x = 0, p/2, p and so on. One bright line therefore falls on the centre of each clear space and one on the centre of each chrome line. All have the same height, whatever the value of w. The clear width enters through the common factor

4a₁² = (4/π²) sin²(πw/p),

which is largest at w = p/2.


[7] At "the contrast is unity"

Contrast is defined as C = (I_max − I_min)/(I_max + I_min). From comment [5], I_max = 4a₁² and I_min = 0, so C = 1. The division is allowed because a₁ > 0.

The zero minimum needs equal moduli. If the two orders arrived with moduli A and B, the intensity would swing between (A + B)² and (A − B)², and the contrast would be

C = 2AB/(A² + B²).

This equals 1 when A = B and is smaller otherwise, since A² + B² − 2AB = (A − B)². The mirror symmetry in comment [2] and the equal pupil transmission in comment [4] secure A = B.


[8] At "does not depend on focus": what the stop removes

Remove the stop and keep everything else. The zeroth order travels along the axis with β₀ = k, and the field is

E = a₀ exp(ikz) + 2a₁ exp(iβz) cos(qx).

Its squared modulus is

I = a₀² + 4a₀a₁ cos[(k − β)z] cos(qx) + 4a₁² cos²(qx).

The middle term is the one with period p, and it is also the one that contains z. Both features come from interference between the zeroth and first orders. Setting a₀ = 0 removes them together and leaves the result of comment [5].

The open pupil gives a measure of what this removal achieves. Its middle term first vanishes where (k − β)z = π/2. With β = k cos θ and sin θ = λ/p, this defocus is

z_q = λ/[4(1 − cos θ)].

In that plane the open-pupil image is a₀² + 4a₁² cos²(qx). It has period p/2 as well, but it stands on the background a₀², and its contrast is

C_q = 2a₁²/(a₀² + 2a₁²) < 1.

The stopped pupil gives the same period with contrast 1 in every plane z.


[9] Again at "on-axis" and "unity": two premises put to the test

Direction of the light. Suppose the two first orders reach the image with phases φ₊ and φ₋. Taking out their mean phase as a common factor gives

I = 4a₁² cos²[qx + (φ₊ − φ₋)/2].

A common phase drops out, and a phase difference moves the fringes sideways. Defocus contributes φ₊ = β₊z and φ₋ = β₋z, so focus independence requires β₊ = β₋.

Now tilt the illumination so that the zeroth order arrives at sine s₀ > 0. Let the tilt be small enough that the zeroth order stays under the stop, the first orders still pass, and the second orders stay outside. With g = λ/p the first orders have sines s₀ + g and s₀ − g, and the fringe pattern becomes

I = 4a₁² cos²[q(x − Dz)],

D = [√(1 − (g − s₀)²) − √(1 − (g + s₀)²)]/(2g).

Because the order at s₀ − g must clear the stop that covers s₀, g exceeds s₀. Then g + s₀ > g − s₀ > 0, and D is positive. The period and the contrast survive, but the fringes move sideways with defocus. At s₀ = 0 the two roots are equal and D = 0, which is the on-axis case.

Direction of the electric field. Let the field lie in the xz plane instead, with equal amplitudes b in the two orders. Each field must be perpendicular to its own direction of travel, so the vectors (x and z components) are

b(cos θ, −sin θ) exp(iqx) and b(cos θ, sin θ) exp(−iqx).

The x components add to 2b cos θ cos(qx), and the z components add to −2ib sin θ sin(qx). The common factor exp(iβz) has modulus 1 and is left out. Summing the squared moduli gives

I = 4b² [cos²θ cos²(qx) + sin²θ sin²(qx)]
= 2b² [1 + cos 2θ cos(2qx)].

The period is still p/2 and z is still absent, but the contrast is |cos 2θ| = |1 − 2(λ/p)²|. Unit contrast at every angle thus rests on the field being parallel to the lines.


[10] At the whole line: an i-line grating in numbers

Take an i-line exposure at λ = 365 nm, a lens with NA = 0.50, and a chrome grating of pitch p = 1000 nm at image scale. The clear width w = 500 nm and the stop radius s_c = 0.10 are assumed.

Orders. The first orders arrive at sine λ/p = 0.365, outside the stop and inside the aperture. The second-order position, 0.730, lies outside the aperture. The conditions of comment [4] are met. For this lens the pitch window runs from 730 nm to 1460 nm.

Image. The first-order amplitude is a₁ = 0.318. With the field parallel to the lines,

I(x) = 0.405 cos²(2πx/p).

The bright lines repeat every 500 nm, half the pitch of the grating. The intensity falls to zero between them, so the contrast is 1, in focus and out of focus.

Comparison. With the stop taken out, the component of period p first vanishes at a defocus of 1320 nm, and the contrast in that plane is 0.448. With the stop in place, the contrast there is 1. If the electric field is turned into the xz plane, the stopped image keeps its period of 500 nm, and its contrast becomes 0.734.